# Ripple instability of a surface under uniaxial stress: angular dependence: a program that tests the result

```python
"""
Result under test: a half-space under uniaxial in-plane stress sigma, with
surface ripple h = a cos(k s), changes its elastic energy per area by
    -(sigma^2 k a^2 / 4 G) F,   F = cos(phi)^2 (1 - nu cos(phi)^2).
G: shear modulus, nu: Poisson ratio, phi: angle from stress to wavevector,
gamma: surface energy, slope: the product a k.
The surface diffusion growth rate is M k^2 (sigma^2 F k/G - gamma k^2).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import schur
from scipy.optimize import brentq, minimize_scalar


def formula(phi, nu):
    c2 = np.cos(phi) ** 2
    return c2 * (1 - nu * c2)


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for p in range(3):
        tensor[p, p, p, p] += c11 - c12 - 2 * c44
    return tensor


def isotropic_tensor(shear, nu):
    lam = 2 * shear * nu / (1 - 2 * nu)
    return cubic_tensor(lam + 2 * shear, lam, shear)


def surface_compliance(tensor, m):
    """Surface displacement per traction, for wavenumber 1 along m.
    The decaying fields are the stable subspace of the depth equations."""
    n = np.array([0.0, 0.0, 1.0])
    q = np.einsum('ijkl,j,l->ik', tensor, m, m)
    r = np.einsum('ijkl,j,l->ik', tensor, m, n)
    t = np.einsum('ijkl,j,l->ik', tensor, n, n)
    scale = np.trace(t) / 3
    q, r, t = q / scale, r / scale, t / scale
    cross = 1j * r
    t_inv = np.linalg.inv(t)
    system = np.block([
        [-t_inv @ cross.conj().T, -t_inv],
        [-q + cross @ t_inv @ cross.conj().T, cross @ t_inv]])
    _, vectors, count = schur(system, output='complex', sort='lhp')
    assert count == 3
    displacement, traction = vectors[:3, :3], vectors[3:, :3]
    return displacement @ np.linalg.inv(traction) / scale


def driving(tensor, stress, m):
    """Drop of surface energy density per unit k h."""
    load = stress @ m
    return float(np.real(load @ surface_compliance(tensor, m) @ load))


def direction(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


def curved_solid(slope, phi, nu, modes=6):
    """Minimise elastic energy on the actual rippled domain.
    Units: sigma = G = k = 1. Returns the energy per area and the mean of
    surface energy density times cos(s)."""
    s = 2 * np.pi * np.arange(64) / 64
    x, w = np.polynomial.legendre.leggauss(80)
    depth, weight = 10 * (x + 1), 10 * w
    s_grid, d_grid = np.meshgrid(s, depth, indexing='ij')
    z_grid = slope * np.cos(s_grid) - d_grid
    weights = np.tile(weight / len(s), len(s))

    def strains(sv, zv):
        zero = np.zeros_like(sv)
        rows = []
        for n in range(1, modes + 1):
            cn, sn, decay = np.cos(n * sv), np.sin(n * sv), np.exp(n * zv)
            for power in (0, 1):
                g = zv ** power * decay
                gz = n * g + power * decay
                rows.append([n * g * cn, zero, gz * sn, zero, zero])
                rows.append([zero, gz * cn, -n * g * sn, zero, zero])
                if power == 0:
                    rows.append([zero, zero, zero, n * g * cn, gz * sn])
        return np.array(rows)

    lam = 2 * nu / (1 - 2 * nu)
    stiff = np.eye(5)
    stiff[:2, :2] = [[lam + 2, lam], [lam, lam + 2]]
    c, si = np.cos(phi), np.sin(phi)
    stress0 = np.array([c * c, 0, 0, -si * c, 0])
    basis = strains(s_grid.ravel(), z_grid.ravel())
    size = len(basis)
    stressed = np.einsum('ij,bjp->bip', stiff, basis)
    matrix = (basis * weights).reshape(size, -1) @ stressed.reshape(size, -1).T
    load = np.einsum('i,bip,p->b', stress0, basis, weights)
    coef = -np.linalg.solve(matrix, load)
    surface = np.einsum('b,bip->ip', coef, strains(s, slope * np.cos(s)))
    density = stress0 @ surface + 0.5 * np.einsum(
        'ip,ij,jp->p', surface, stiff, surface)
    return 0.5 * load @ coef, np.mean(density * np.cos(s))


# ---- Tests of the elastic result -------------------------------------
uniaxial = np.diag([1.0, 0.0, 0.0])
biaxial = np.diag([1.0, 1.0, 0.0])
worst_driving = 0.0
for nu_test in (-0.3, 0.0, 0.22, 0.45):
    iso = isotropic_tensor(1.0, nu_test)
    for angle in np.radians([0, 17, 45, 71, 90]):
        m = direction(angle)
        across = direction(angle + np.pi / 2)
        comp = surface_compliance(iso, m)
        assert abs(m @ comp @ m - (1 - nu_test)) < 1e-6
        assert abs(across @ comp @ across - 1) < 1e-6
        error = abs(driving(iso, uniaxial, m) - formula(angle, nu_test))
        worst_driving = max(worst_driving, error)
        assert abs(driving(iso, biaxial, m) - (1 - nu_test)) < 1e-6
assert worst_driving < 1e-6

# The quadratic energy law has a relative error of order slope squared.
worst_energy = 0.0
for nu_test in (0.0, 0.22, 0.4):
    for angle in np.radians([0, 30, 60, 80]):
        energy, _ = curved_solid(0.02, angle, nu_test)
        predicted = -0.02 ** 2 * formula(angle, nu_test) / 4
        worst_energy = max(worst_energy, abs(energy / predicted - 1))
assert worst_energy < 5e-3

# Energy derivative with respect to amplitude equals the mean of
# surface energy density times cos(s).
step = 1e-3
upper = curved_solid(0.1 + step, 0.6, 0.22)[0]
lower = curved_solid(0.1 - step, 0.6, 0.22)[0]
slope_force = curved_solid(0.1, 0.6, 0.22)[1]
theorem_error = abs((upper - lower) / (2 * step) / slope_force - 1)
assert theorem_error < 1e-3

# ---- Silicon beam: rough material values and chosen conditions --------
c11, c12, c44 = 166e9, 64e9, 80e9
sigma, gamma, temperature = 1.0e9, 1.3, 973.0
thickness, lattice = 20e-6, 0.543e-9
bulk = (c11 + 2 * c12) / 3
shear_voigt = (c11 - c12 + 3 * c44) / 5
shear_reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
G = (shear_voigt + shear_reuss) / 2
nu = (3 * bulk - 2 * G) / (2 * (3 * bulk + G))
young = 2 * G * (1 + nu)
iso = isotropic_tensor(G, nu)


def iso_factor(angle):
    return G * driving(iso, uniaxial, direction(angle))


scan = np.radians(np.arange(-90, 91))
iso_scan = np.array([iso_factor(a) for a in scan])
assert abs(scan[np.argmax(iso_scan)]) < 1e-12

k_crit = sigma ** 2 * formula(0, nu) / (G * gamma)
k_fast = 0.75 * k_crit


def total_energy(k, angle, slope=0.02):
    s = 2 * np.pi * np.arange(64) / 64
    extra = np.mean(np.sqrt(1 + (slope * np.sin(s)) ** 2)) - 1
    elastic = sigma ** 2 / (G * k) * curved_solid(slope, angle, nu)[0]
    return elastic + gamma * extra


for angle in (0.0, np.pi / 4):
    kc = sigma ** 2 * formula(angle, nu) / (G * gamma)
    assert total_energy(0.98 * kc, angle) < 0 < total_energy(1.02 * kc, angle)


def fastest(angle):
    """Fastest k (in units of k_crit) and peak rate, from curved-domain force."""
    force = -2 * curved_solid(0.01, angle, nu)[1] / 0.01
    ratio = force / formula(0, nu)
    best = minimize_scalar(lambda q: -(ratio * q ** 3 - q ** 4),
                           bounds=(0, 1.2), method='bounded',
                           options={'xatol': 1e-9})
    return best.x, -best.fun


q0, rate0 = fastest(0.0)
q45, rate45 = fastest(np.pi / 4)
f_ratio45 = formula(np.pi / 4, nu) / formula(0, nu)
assert abs(q0 - 0.75) < 2e-3
assert abs(q45 / q0 - f_ratio45) < 2e-3
assert abs(rate45 / rate0 - f_ratio45 ** 4) < 2e-3


def half_angle(power):
    top = iso_factor(0.0)
    found = brentq(lambda a: (iso_factor(a) / top) ** power - 0.5, 0.01, 1.5)
    level = 0.5 ** (1 / power)
    c2 = (1 - np.sqrt(1 - 4 * nu * (1 - nu) * level)) / (2 * nu)
    assert abs(found - np.arccos(np.sqrt(c2))) < 1e-5
    return np.degrees(found)


half_drive, half_rate = half_angle(1), half_angle(4)

# Diffusivity that gives one e-fold per hour at the fastest wavenumber.
# The site density is estimated from the atomic volume. An ideal cube face
# of silicon has half as many sites, which doubles the diffusivity.
atom_volume = lattice ** 3 / 8
site_density = atom_volume ** (-2 / 3)
bracket = sigma ** 2 * formula(0, nu) * k_fast / G - gamma * k_fast ** 2
mobility = 1 / 3600 / (k_fast ** 2 * bracket)
diffusivity = (mobility * const.k * temperature
               / (site_density * atom_volume ** 2))

# ---- Effects left out of the model -----------------------------------
silicon = cubic_tensor(c11, c12, c44)


def cubic_factor(angle, axis_angle):
    axis = direction(axis_angle)
    return G * driving(silicon, np.outer(axis, axis),
                       direction(axis_angle + angle))


cubic110 = np.array([cubic_factor(a, np.pi / 4) for a in scan])
cubic100 = np.array([cubic_factor(a, 0.0) for a in scan])
peak110 = abs(np.degrees(scan[np.argmax(cubic110)]))
peak100 = abs(np.degrees(scan[np.argmax(cubic100)]))

plate = np.diag([1.0, nu, 0.0])
plate_ratio = (driving(iso, plate, direction(np.pi / 2))
               / driving(iso, plate, direction(0.0)))
assert abs(plate_ratio - nu ** 2) < 1e-6

softening = 7e-5 * (temperature - 300)
gradient = (1 / k_fast) / (thickness / 2)
excess_stress = 1.0
excess_ratio = excess_stress * k_fast / sigma
finite_slope = curved_solid(0.3, 0.0, nu)[0] / (-0.3 ** 2 * formula(0, nu) / 4)

axis = np.array([1, 1, 0]) / np.sqrt(2)
plane = np.array([1, 1, 1]) / np.sqrt(3)
glide = np.array([1, 0, -1]) / np.sqrt(2)
schmid = abs((axis @ plane) * (axis @ glide))
source_length = G * (lattice / np.sqrt(2)) / (schmid * sigma)

step_line = 0.05 * const.e / 1e-9
step_height = lattice / 4
cusp = step_line / step_height
phase = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
mean_abs = np.mean(np.abs(np.sin(phase)))


def facet_balance(slope):
    gain = slope ** 2 / 4 * (sigma ** 2 * formula(0, nu) / (G * k_fast) - gamma)
    return cusp * mean_abs * slope - gain


facet_slope = brentq(facet_balance, 1e-6, 100)
miscut = np.tan(np.radians(4.0))
dq = 1e-3 * miscut
side_stiffness = 2 * cusp * (np.hypot(miscut, dq) - miscut) / dq ** 2
assert abs(side_stiffness / (cusp / miscut) - 1) < 1e-4
# Peak rate scales as driving^4 / stiffness^3; check by direct maximisation.
tie_stiffness = f_ratio45 ** (4 / 3)
tie = minimize_scalar(lambda q: -(f_ratio45 * q ** 3 - tie_stiffness * q ** 4),
                      bounds=(0, 2), method='bounded')
assert abs(-tie.fun / (27 / 256) - 1) < 1e-5

# ---- Output ----------------------------------------------------------
print(f"largest error of F, compliance route: {worst_driving:.1e}")
print(f"largest relative energy error, slope 0.02: {worst_energy:.1e}")
print(f"relative error of energy theorem, slope 0.1: {theorem_error:.1e}")
print(f"rough C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"averaged shear modulus G: {G/1e9:.1f} GPa")
print(f"averaged Poisson ratio nu: {nu:.3f}")
print(f"averaged Young modulus: {young/1e9:.1f} GPa")
print(f"stress: {sigma/1e9:.2f} GPa; elastic strain: {100*sigma/young:.2f} %")
print(f"rough surface energy: {gamma:.2f} J/m2")
print(f"temperature: {temperature:.0f} K")
print(f"beam thickness: {thickness*1e6:.0f} um")
print(f"bend radius: {young*thickness/(2*sigma)*1e3:.2f} mm")
print(f"k_c at 0 deg: {k_crit*1e-9:.5f} 1/nm")
print(f"critical wavelength at 0 deg: {2*np.pi/k_crit*1e9:.0f} nm")
print(f"fastest wavelength at 0 deg: {2*np.pi/k_fast*1e9:.0f} nm")
print(f"numerical fastest k / k_c: {q0:.4f}")
print("angle(deg)  F  F/F(0)  rate/rate(0)  cubic[110]  cubic[100]")
for degrees in (0, 30, 45, 60, 90):
    a = np.radians(degrees)
    i = degrees + 90
    rel = formula(a, nu) / formula(0, nu)
    print(f"{degrees:3d}  {formula(a, nu):.4f}  {rel:.4f}  {rel**4:.4f}  "
          f"{abs(cubic110[i]):.4f}  {abs(cubic100[i]):.4f}")
print(f"fastest wavelength at 45 deg: {2*np.pi/(k_fast*f_ratio45)*1e9:.0f} nm")
print(f"half-maximum angle of driving: {half_drive:.1f} deg")
print(f"half-maximum angle of growth rate: {half_rate:.1f} deg")
print(f"atomic volume: {atom_volume*1e27:.5f} nm3")
print(f"site density estimated from atomic volume: {site_density*1e-18:.2f} 1/nm2")
print(f"diffusivity for one e-fold per hour at this density: {diffusivity*1e4:.2e} cm2/s")
print(f"cubic peak angle, stress [110]: {peak110:.0f} deg")
print(f"cubic peak angle, stress [100]: {peak100:.0f} deg")
print(f"wide isotropic plate, driving at 90 deg / 0 deg: {plate_ratio:.4f}")
print(f"rough thermal softening of moduli: {100*softening:.1f} %")
print(f"stress change over depth 1/k: {100*gradient:.1f} %")
print(f"rough excess surface stress: {excess_stress:.1f} N/m")
print(f"excess-stress traction / ripple traction: {100*excess_ratio:.2f} %")
print(f"energy / quadratic law at slope 0.3: {finite_slope:.4f}")
print(f"largest Schmid-type factor used: {schmid:.3f}")
print(f"dislocation source length that can operate: {source_length*1e9:.0f} nm")
print(f"rough step energy: {step_line*1e-9/const.e:.3f} eV/nm")
print(f"step height: {step_height*1e9:.3f} nm")
print(f"facet cusp coefficient: {cusp:.4f} J/m2")
print(f"slope of zero net energy on exact facet, step cost plus isotropic area cost, fastest wavelength: {facet_slope:.3f}")
print(f"slope of 4 deg miscut: {miscut:.4f}")
print(f"ripple amplitude at miscut slope: {miscut/k_fast*1e9:.1f} nm")
print(f"stiffness along steps from isotropic step energy: {side_stiffness:.2f} J/m2")
print(f"stiffness ratio 45/0 deg for equal growth: {tie_stiffness:.3f}")
print("all good")
```

Running it gives:

```
largest error of F, compliance route: 1.3e-15
largest relative energy error, slope 0.02: 3.0e-04
relative error of energy theorem, slope 0.1: 1.1e-06
rough C11, C12, C44: 166, 64, 80 GPa
averaged shear modulus G: 66.8 GPa
averaged Poisson ratio nu: 0.222
averaged Young modulus: 163.3 GPa
stress: 1.00 GPa; elastic strain: 0.61 %
rough surface energy: 1.30 J/m2
temperature: 973 K
beam thickness: 20 um
bend radius: 1.63 mm
k_c at 0 deg: 0.00896 1/nm
critical wavelength at 0 deg: 701 nm
fastest wavelength at 0 deg: 935 nm
numerical fastest k / k_c: 0.7499
angle(deg)  F  F/F(0)  rate/rate(0)  cubic[110]  cubic[100]
  0  0.7777  1.0000  1.0000  0.7363  0.8179
 30  0.6249  0.8036  0.4170  0.5832  0.6441
 45  0.4444  0.5715  0.1067  0.4132  0.4455
 60  0.2361  0.3036  0.0085  0.2255  0.2212
 90  0.0000  0.0000  0.0000  0.0000  0.0000
fastest wavelength at 45 deg: 1637 nm
half-maximum angle of driving: 49.0 deg
half-maximum angle of growth rate: 27.0 deg
atomic volume: 0.02001 nm3
site density estimated from atomic volume: 13.57 1/nm2
diffusivity for one e-fold per hour at this density: 7.78e-09 cm2/s
cubic peak angle, stress [110]: 0 deg
cubic peak angle, stress [100]: 0 deg
wide isotropic plate, driving at 90 deg / 0 deg: 0.0494
rough thermal softening of moduli: 4.7 %
stress change over depth 1/k: 1.5 %
rough excess surface stress: 1.0 N/m
excess-stress traction / ripple traction: 0.67 %
energy / quadratic law at slope 0.3: 0.9386
largest Schmid-type factor used: 0.408
dislocation source length that can operate: 63 nm
rough step energy: 0.050 eV/nm
step height: 0.136 nm
facet cusp coefficient: 0.0590 J/m2
slope of zero net energy on exact facet, step cost plus isotropic area cost, fastest wavelength: 0.347
slope of 4 deg miscut: 0.0699
ripple amplitude at miscut slope: 10.4 nm
stiffness along steps from isotropic step energy: 0.84 J/m2
stiffness ratio 45/0 deg for equal growth: 0.474
all good
```
